\section*{Capture of diffusing protons by a fixed negative Coulomb trap, part 2}

A proton of charge $+e$ diffuses with constant diffusivity $D$ in a medium of relative permittivity $\varepsilon$ at temperature $T$ and is captured at distance $R$ from a fixed boron ion of charge $-e$. The question is whether the continuum capture rate survives in real silicon, since close to contact the continuum equation does not picture real protons.

Here $r$ is the distance from the trap, a prime means $d/dr$, and $u=U/k_BT$ is the reduced potential energy, equal to $-r_c/r$ without screening. The proton concentration is $c(r)$, with the value $c_\infty$ far away. One trap captures $I=kc_\infty$ protons per unit time, with $k=4\pi DR_{\rm eff}$; for $N$ traps per unit volume the mean capture time is $\tau=1/(kN)$. For a steady state, dilute protons and traps, no applied field, immediate capture and no release,
\begin{equation}
\frac1{R_{\rm eff}}=\int_R^\infty\frac{\exp(u)}{r^2}\,dr,
\qquad\text{and for Coulomb attraction}\qquad
R_{\rm eff}=\frac{r_c}{1-\exp(-r_c/R)} .
\label{eq:recall}
\end{equation}
The unscreened result, with the Onsager radius $r_c$, is also cited as
\begin{equation}
R_{\rm eff}=\frac{r_c}{1-\exp(-r_c/R)},\qquad
r_c=\frac{e^2}{4\pi\varepsilon_0\varepsilon k_BT}.
\label{eq:main}
\end{equation}

The integral is a sum of resistances in series. The fraction from distances between $R$ and $r_1$ is
\begin{equation}
s(r_1)=\frac{\exp(-r_c/r_1)-\exp(-r_c/R)}{1-\exp(-r_c/R)} .
\label{eq:share}
\end{equation}
If capture at contact has a finite surface speed $\kappa$, so that $I=4\pi R^2\kappa\,c(R)$, then
\begin{equation}
\frac1{R_{\rm eff}}=\frac{1-\exp(-r_c/R)}{r_c}
+\frac{D}{\kappa R^2}\exp\left(-\frac{r_c}{R}\right).
\label{eq:reactive}
\end{equation}
For $r_c\gg R$, $c$ is nearly uniform outside a thin contact layer, and the inward drift is $4\pi Dr_cc_\infty$.

The example is p-type silicon at $373\,\mathrm{K}$, with $k_BT=0.03214\,\mathrm{eV}$, $\varepsilon=11.7$, $R=0.3\,\mathrm{nm}$ and $N=10^{15}\,\mathrm{cm^{-3}}$. The diffusivity $D=D_0\exp(-E_a/k_BT)$, with $D_0=0.01\,\mathrm{cm^2/s}$ and $E_a=0.5\,\mathrm{eV}$, is $1.755\times10^{-9}\,\mathrm{cm^2/s}$. These give $r_c=R_{\rm eff}=3.829\,\mathrm{nm}$, $r_c/R=12.76$, $\exp(-r_c/R)=2.86\times10^{-6}$, $k=8.44\times10^{-15}\,\mathrm{cm^3/s}$ and $\tau=0.118\,\mathrm{s}$.

\subsection{Discrete jumps and finite reaction speed}

Take a rough jump length $a=0.19\,\mathrm{nm}$. Over one jump the reduced potential changes by about $a\,u'=ar_c/r^2$. At $r=r_c$ this is $a/r_c=0.05$, and continuum diffusion is a good description. At $r=R$ it is $0.19\times3.829/0.09\approx8$, and it is not. The rate survives because the inner region holds little of the resistance: inside $1\,\mathrm{nm}$ the share is about $\exp(-3.829)\approx0.02$.

A hopping calculation supports this. Protons jumped on a cubic lattice with spacing $a$, with jump rates proportional to $\exp(-\Delta u/2)$, where $\Delta u$ is the change of $u$ in the jump. These rates obey detailed balance. Sites within $\sqrt2$ jump lengths of the charge absorbed, and the concentration was held at $c_\infty$ from 30 jump lengths outwards. The effective radius came out as $1.0028$ times the formula. The last digits depend on the outer boundary, which lies at only about $1.5\,r_c$: the ratio is $1.004$ with the boundary at 20 jump lengths and $1.002$ at 45, and it tends to about $1.001$ for an unbounded medium. The close agreement belongs to this choice of jump rates. If downhill jumps were not speeded up, the drift would be weaker and the radius a few percent smaller. The cubic lattice also only stands in for the actual network of sites in silicon, so the result does not test the detailed geometry.

The same length gives a natural guess for the reaction speed, $\kappa=D/a$. The extra resistance of the capture event, relative to the total, is then
\begin{equation}
\frac{D}{\kappa R^2}\,r_c\exp\left(-\frac{r_c}{R}\right)
=\frac{ar_c}{R^2}\exp\left(-\frac{r_c}{R}\right)
\approx 8.1\times2.86\times10^{-6}=2.3\times10^{-5}.
\end{equation}
It lowers $R_{\rm eff}$ by $0.0023\%$.

\subsection{Screening by holes}

The interior is neutral because mobile holes balance the boron charge, and these holes also screen it. Let $\psi$ be the electrostatic potential around one boron ion and $p$ the mean hole density. In a mean-field description with classical holes, the hole density is $p\exp(-e\psi/k_BT)$ while the background charge density of the other acceptors is $-ep$. To first order in $\psi$ the net charge density is
\begin{equation}
\rho=ep\left[\exp\left(-\frac{e\psi}{k_BT}\right)-1\right]
\approx-\frac{e^2p}{k_BT}\,\psi .
\end{equation}
Poisson's equation $\nabla^2\psi=-\rho/(\varepsilon_0\varepsilon)$ becomes $\nabla^2\psi=\psi/\lambda^2$, with the Debye length
\begin{equation}
\lambda^2=\frac{\varepsilon_0\varepsilon k_BT}{e^2p}=\frac{1}{4\pi r_cp}.
\label{eq:debye}
\end{equation}
For a spherical $\psi$ the equation reads $(r\psi)''=r\psi/\lambda^2$. Its decaying solution is $r\psi\propto\exp(-r/\lambda)$, and near the ion it must match the bare charge, so $u=-(r_c/r)\exp(-r/\lambda)$.

For this linearized potential, the effect on the rate can be bounded without further approximation. Screening raises the reduced potential by
\begin{equation}
\Delta(r)=\frac{r_c}{r}\left[1-\exp\left(-\frac r\lambda\right)\right],
\qquad 0\le\Delta(r)\le\frac{r_c}{\lambda},
\end{equation}
because $1-\exp(-z)\le z$. The integrand in equation (\ref{eq:recall}) is therefore multiplied by a factor between $1$ and $\exp(r_c/\lambda)$. It follows that
\begin{equation}
R_{\rm eff}\exp\left(-\frac{r_c}{\lambda}\right)\le R_{\rm eff}^{\rm screened}\le R_{\rm eff}.
\end{equation}
The unscreened formula is good when $r_c\ll\lambda$.

For $p=10^{15}\,\mathrm{cm^{-3}}$ the Debye length is $144\,\mathrm{nm}$ and the bound allows a loss of at most $2.6\%$. The integral itself gives $R_{\rm eff}=3.734\,\mathrm{nm}$, a loss of $2.5\%$ relative to the unscreened value. At $10^{16}\,\mathrm{cm^{-3}}$ the loss is $7.1\%$, and at $10^{17}\,\mathrm{cm^{-3}}$, where $\lambda=14.4\,\mathrm{nm}$, it is $18\%$. The last value is less secure than the first. A sphere of radius $\lambda$ then contains on average about one hole, and a mean-field treatment needs many. The linear expansion also fails close to the ion at every doping, where $|e\psi|$ exceeds $k_BT$. Without that expansion, classical holes would gather more densely there and screen more strongly, so the loss can exceed both these values and the bound. The percentages are therefore estimates of size only.

\subsection{Other traps, settling and release}

During its free life a proton spreads over a distance of about
\begin{equation}
\ell=\sqrt{D\tau}=\sqrt{\frac{D}{4\pi DR_{\rm eff}N}}
=\frac{1}{\sqrt{4\pi R_{\rm eff}N}}=144\,\mathrm{nm}.
\end{equation}
That this equals the Debye length is no accident of the numbers. With $R_{\rm eff}\approx r_c$ and $p=N$ the expression is the same as equation (\ref{eq:debye}). A single trap can be considered alone when its effective radius is small compared with $\ell$. Here the ratio is $3.829/144=0.027$. A relative error of this size belongs to an uncharged trap of radius $3.8\,\mathrm{nm}$, whose depleted zone reaches far out. Under strong unscreened attraction it is a large overestimate, because $c$ is nearly uniform around each trap and there is almost no depleted zone for neighbours to share. Screening does create a small deficit near the trap; if the other traps are treated as a uniform sink with a uniform supply, they undo about half of the $2.5\%$ screening loss.

The steady state must also be reached before most protons are gone. The diffusion time over the effective radius is $R_{\rm eff}^2/D=8.4\times10^{-5}\,\mathrm{s}$, short compared with $\tau=0.118\,\mathrm{s}$. Some memory of the start may last longer, since the region explored keeps growing as $\sqrt{Dt}$. At $t=\tau$ that region has the size $\ell$, so the same ratio $0.027$ serves as a cautious scale for this error. In a test with $r_c=2R$, a uniform initial concentration and the value $c_\infty$ held at $2000R$, the computed capture rate was within $0.5\%$ of the steady formula at $t=10^4R^2/D$.

A captured proton can escape again. With a rough attempt rate of $10^{14}\,\mathrm{s^{-1}}$ and a rough release energy of $1.3\,\mathrm{eV}$, the pair lives for $3.7\times10^3\,\mathrm{s}$. Let $\nu$ be its inverse. When release and capture balance, and the protons are too few to use up the boron,
\begin{equation}
\nu\,n_{\rm pair}=kN\,n_{\rm free},\qquad
\frac{n_{\rm free}}{n_{\rm pair}}=\nu\tau=3.2\times10^{-5}.
\end{equation}
Release can be ignored during capture. Over hours at this temperature it cannot, because each proton is then released and recaptured.

\subsection{Electric fields and the gate oxide}

A uniform field $E$ changes the proton's energy by $eEr_c$ over one Onsager radius. The flow around the trap stays nearly isotropic only while this is small compared with $k_BT$, that is, for fields well below
\begin{equation}
E_c=\frac{k_BT}{er_c}=\frac{0.03214\,\mathrm{V}}{3.829\times10^{-7}\,\mathrm{cm}}
=0.084\,\mathrm{MV/cm}.
\end{equation}
A stronger field distorts the flow, but under strong attraction and with constant $D$ it hardly changes the rate. Outside the trap neither the Coulomb force nor a uniform force has a divergence, so the uniform concentration $c_\infty$ still solves the steady equation. The uniform force carries as many protons into a sphere around the trap as out of it, and the net inward drift remains $4\pi Dr_cc_\infty$. Absorption disturbs this solution only in a thin layer at contact, as long as the Coulomb force there is much stronger than the applied one:
\begin{equation}
E\ll\frac{k_BT\,r_c}{eR^2}=E_c\left(\frac{r_c}{R}\right)^2\approx14\,\mathrm{MV/cm}.
\end{equation}

This limit is a statement about the continuum equation, taken at contact, where that equation does not describe real jumps, and it lies far above the breakdown field of silicon, roughly $0.3\,\mathrm{MV/cm}$. For hopping protons a constant $D$ also needs $eEa\ll k_BT$, that is fields well below $k_BT/(ea)\approx1.7\,\mathrm{MV/cm}$ for $a=0.19\,\mathrm{nm}$.

In the neutral interior there is no applied field, but near a junction there is a field. Let a depletion layer have the width $w$ and the uniform charge density $-eN$. Its peak field has the magnitude $E_m=eNw/(\varepsilon_0\varepsilon)$. The field falls linearly to zero, so the voltage across the layer is $V=E_mw/2$. Eliminating $w=2V/E_m$ gives
\begin{equation}
E_m=\sqrt{\frac{2eNV}{\varepsilon_0\varepsilon}} .
\end{equation}
For $V=1\,\mathrm{V}$ this is $0.018\,\mathrm{MV/cm}$, or $0.21$ of $E_c$. The flow around a trap is then somewhat anisotropic, but the field is far below $14\,\mathrm{MV/cm}$ and $k$ is nearly unchanged. What the field does change is the supply: it carries protons through the layer, so $c_\infty$ must be taken as the local concentration around the trap.

In SiO$_2$, with a rough $\varepsilon=3.9$, the Onsager radius at the same temperature is $11.5\,\mathrm{nm}$, and $E_c$ is $0.028\,\mathrm{MV/cm}$. In a gate oxide biased to $1\,\mathrm{MV/cm}$, over thirty times higher, the flow is far from isotropic on the scale of $r_c$. With $R=0.3\,\mathrm{nm}$ the Coulomb force at contact is still much the stronger, since $E_c(r_c/R)^2$ is about $41\,\mathrm{MV/cm}$. In the continuum model the coefficient therefore stays near $4\pi Dr_c$ if the oxide extends far beyond $r_c$ and $D$ is unaffected by the field. The last condition is marginal at $1\,\mathrm{MV/cm}$: over a jump of $0.19\,\mathrm{nm}$ the field energy is $0.6\,k_BT$, and the outcome depends on the jump rates. On a cubic lattice the rate changes by about $1\%$ with rates proportional to $\exp(-\Delta u/2)$, but falls by about a fifth if downhill jumps are not speeded up. In an oxide film thinner than $r_c$ the assumption of an unbounded medium fails, and equation (\ref{eq:main}) should not be used.

\subsection{How the example stands beside real silicon}

A boron density of $10^{15}\,\mathrm{cm^{-3}}$ is typical of lightly doped wafers, and temperatures near $100\,^\circ\mathrm{C}$ belong to the range in which hydrogen moves and boron pairs persist. The enhancement over $R$ depends on the rough value of $R$, but $R_{\rm eff}$ hardly does. The permittivity rises slightly with temperature; at a rough $10^{-4}$ per kelvin, the step from $300\,\mathrm{K}$ changes $r_c$ by $0.7\%$. The capture time is much less certain than the radius, because it contains $D$. An error of $0.05\,\mathrm{eV}$ in $E_a$ changes $D$ by the factor $\exp(0.05/0.03214)\approx5$. Heavier doping breaks the assumption of an unscreened force, with losses of the rough size estimated above. Real samples may also hold hydrogen in molecules or at other defects, which the capture time of a free proton does not describe.

\subsection{Hydrogen and deuterium}

The mass of the diffusing particle does not enter $R_{\rm eff}$ under perfect absorption. At equal temperature and trap density the ratio of the capture coefficients is therefore the ratio of the diffusivities. For classical hopping over the same barrier, the vibration frequency that sets the jump rate varies as the inverse square root of the mass, and the ratio is $1.414$.

Tunnelling changes $D$, and a parabolic barrier shows by how much. Measure the energy $E$ from the barrier top, let $\omega$ be the barrier frequency, and put $\eta=E/\hbar\omega$. In the scaled coordinate $\xi$ the Schr\"odinger equation is $\phi''+(\xi^2+2\eta)\phi=0$. Far to the right the transmitted wave is $B\,\xi^{i\eta-1/2}\exp(i\xi^2/2)$. Continue it through the upper half of the complex plane to negative $\xi$. It becomes the reflected wave, with amplitude $A=B\exp[i\pi(i\eta-1/2)]=-iB\exp(-\pi\eta)$; the incident wave is exponentially smaller along the last part of that path and is fixed instead by flux conservation, $|A|^2+|B|^2=1$. Hence the transmission is $|B|^2=1/[1+\exp(-2\pi\eta)]$.

Average this over the Boltzmann factor and divide by the classical value. With $x=\hbar\omega/k_BT<2\pi$, $\alpha=x/2\pi$ and $s=2\pi\eta$, the tunnelling factor for a high barrier is
\begin{equation}
Q=\alpha\int_{-\infty}^{\infty}\frac{\exp(-\alpha s)}{1+\exp(-s)}\,ds
=\frac{\pi\alpha}{\sin\pi\alpha}=\frac{x/2}{\sin(x/2)} .
\end{equation}
To find the integral $J$, shift its path upwards by $2\pi i$. This multiplies $J$ by $\exp(-2\pi i\alpha)$. The pole enclosed at $s=i\pi$ has the residue $\exp(-i\pi\alpha)$, so $J[1-\exp(-2\pi i\alpha)]=2\pi i\exp(-i\pi\alpha)$, which gives $J=\pi/\sin\pi\alpha$.

With a rough $\hbar\omega=0.1\,\mathrm{eV}$ for hydrogen, and $1/\sqrt2$ of that for deuterium, $Q$ is $1.556$ and $1.234$. The isotope ratio rises from $1.414$ to
\begin{equation}
1.414\times\frac{1.556}{1.234}\approx1.78 .
\end{equation}
Zero-point energy in the starting well is left out, although its effect can be of similar size, or larger if a stiff vibration in the well softens on the way to the barrier. The result therefore shows only what tunnelling through the barrier can contribute and does not predict a measured ratio. The factor $1.556$ is not applied to the rate found earlier, because the rough $D$ used there stands for the actual diffusivity, with tunnelling included.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature: 373 K
thermal energy kT: 0.03214 eV
relative permittivity of Si (rough): 11.7
bare capture radius R (rough): 0.3 nm
boron density: 1.0e+15 cm^-3
D prefactor (rough): 0.01 cm2/s
D activation energy (rough): 0.5 eV
D: 1.755e-09 cm2/s
Onsager radius rc: 3.829 nm
rc/R: 12.76
exp(-rc/R): 2.86e-06
R_eff: 3.829 nm
enhancement R_eff/R: 12.76
k without attraction: 6.616e-16 cm3/s
k with attraction: 8.444e-15 cm3/s
capture time without attraction: 1.511 s
capture time with attraction: 0.118 s
R = 0.6 nm: R_eff = 3.835 nm
R = 1.0 nm: R_eff = 3.914 nm
R = 3.0 nm: R_eff = 5.311 nm
R = 10.0 nm: R_eff = 12.036 nm
R = 30.0 nm: R_eff = 31.955 nm
c/c_far at r = 0.35 nm: 0.83852
c/c_far at r = 0.6 nm: 0.99831
c/c_far at r = 1.0 nm: 0.99987
-- neglected effects --
holes 1e+15 cm^-3: Debye length 144.2 nm, R_eff 3.734 nm (-2.5 %)
holes 1e+16 cm^-3: Debye length 45.6 nm, R_eff 3.557 nm (-7.1 %)
holes 1e+17 cm^-3: Debye length 14.4 nm, R_eff 3.139 nm (-18.0 %)
diffusion length before capture: 144.2 nm
trap competition, R_eff/that length: 0.0266
settling time R_eff^2/D: 8.35e-05 s
jump length (rough): 0.19 nm
hopping-lattice R_eff / formula: 1.0028
finite reaction speed D/jump: R_eff change -2.3e-03 %
release attempt rate (rough): 1e+14 1/s
release energy (rough): 1.3 eV
release time of the pair: 3.67e+03 s
release rate x capture time: 3.2e-05
permittivity drift from 300 K at a rough 1e-04 per K: 0.73 %
field scale kT/(e rc) in Si: 0.0839 MV/cm
depletion peak field at 1 V: 0.0176 MV/cm
ratio of these fields: 0.210
SiO2 (permittivity 3.9): rc = 11.49 nm
field scale kT/(e rc) in SiO2: 0.0280 MV/cm
k(H)/k(D), classical hopping: 1.414
barrier quantum for H (rough): 0.1 eV
tunnelling factor, H: 1.556
tunnelling factor, D: 1.234
k(H)/k(D) with tunnelling: 1.782
\end{verbatim}
